How many string images resolve a lamellar dislocation-pair barrier?

A barrier computed from a chain of images raises two questions: how many images are needed, and whether the highest image may be reported as the barrier. They arise for a reaction path in electronic-structure theory and for a field model of directed self-assembly alike. In the example below, the highest of 12 images lies 34% under the true saddle of the model, while the smooth curve through the same images lies 24% above it. The example is the annihilation of two opposite dislocations in a lamellar block copolymer.

**The energy being searched**

Let ψ(x,y) be the composition field of a symmetric diblock copolymer, with zero mean and no variation through the film. Lengths are in units of 1/k₀, where k₀ is the wavenumber that first becomes unstable. The reduced Ohta-Kawasaki energy is

F[ψ] = ∫ [½ ψKψ + ¼ψ⁴] dA

K(k) = k² + 1/k² − 2 − ε.

The k² term penalizes interfaces. The 1/k² term comes from chain connectivity, which prevents large domains. Because k² + 1/k² − 2 = (k − 1/k)², the smallest value of K is −ε, reached at k = 1. The uniform state is therefore unstable when ε > 0, and ε measures the depth of segregation.

Change ψ by δψ. Since K is symmetric, the two first-order pieces of the quadratic term are equal and cancel the factor ½:

δF = ∫ δψ (Kψ + ψ³) dA.

The mean of δψ is zero, so a constant added to the bracket does no work. With P removing the mean, the gradient is

g = Kψ + P(ψ³).

Differentiating again along a field v gives the Hessian

Hv = Kv + P(3ψ²v).

A metastable state has g = 0 and no negative eigenvalue of H. A simple saddle has g = 0 and one negative eigenvalue. In a periodic cell there are also zero eigenvalues. Sliding the whole pattern costs no energy, so g(x) stays zero for every shift, and differentiating with respect to the shift gives H ∂ψ/∂x = 0 and H ∂ψ/∂y = 0. These two directions must be set aside before eigenvalues are counted.

The grid should not spoil this symmetry. If ψ holds mode numbers up to M along an axis with N points, ψ⁴ holds modes up to 4M. A grid sum confuses a mode with the mean when its number is a nonzero multiple of N, so 4M < N makes the quartic integral exact for the truncated field. With 105 × 84 points, shifting the pair by a fraction of a grid step changed its energy by about 10⁻¹² reduced units. Without this care, the grid itself can pin a defect and imitate a barrier.

**The lamellar reference state**

The cell must fit the natural period, or the barrier will include artificial strain. Write the lamellae as ψ = Σ aₘ cos(mqx), with m = 1, 3, 5. Since cos² averages to ½, the q-dependent part of the energy density is

f(q) = ¼ Σ aₘ² [m²q² + 1/(m²q²)].

The average of ψ⁴ over a period does not depend on q. Setting df/dq = 0 gives

Σ aₘ² [m²q − 1/(m²q³)] = 0

q⁴ = [Σ aₘ²/m²] / [Σ m²aₘ²].

With the first harmonic alone, q = 1. The quartic average of a cosine is then 3a₁⁴/8, so the density is −εa₁²/4 + 3a₁⁴/32, which is least at a₁² = 4ε/3. For ε = 4 this gives a₁ = 2.31.

The full minimization gives harmonics 2.4366, −0.3304 and 0.0485. Inserting them, q⁴ = 5.949/6.978 = 0.8525 and q = 0.961, in agreement with the minimized value 0.96089. The higher harmonics sharpen the interfaces, and because they weigh more in the denominator they lengthen the period, here by 4%.

**Making sure that the starting state is a pair**

A dislocation is a point around which the layer phase winds by 2π. The trial field adds two opposite windings to the phase qx and is then relaxed downhill. At ε = 4 a pair started half a period apart healed, and one started a full period apart survived. The surviving state has no negative eigenvalue; its lowest one, apart from translations, is 0.0025.

Finding the windings requires smoothing, and smoothing can erase a tight pair. Near two ideal opposite cores at x = ±a, write the complex layer amplitude as (z − a)(z̄ + a), with z = x + iy. Gaussian smoothing with standard deviation σ per axis replaces |z|² by |z|² + 2σ² and leaves the linear terms alone:

|z|² + 2σ² + a(z − z̄) − a².

The imaginary part, 2ay, vanishes on y = 0. The real part then vanishes at

x² = a² − 2σ².

Cores closer than 2√2σ disappear, and wider pairs look closer than they are. The Fourier window was widened in stages from 0.6 times the layer wavenumber. At 0.8 it showed one dislocation of each sign, 14.6 nm apart across the layers and 9.7 nm along them, or 17.5 nm in all. For this window 2√2σ = 19.1 nm, so the ideal formula suggests a true distance near √(17.5² + 19.1²) ≈ 26 nm. The correction is rough, since real cores are not ideal: with wider windows, up to 1.4, the same formula gives 29 to 32 nm.

Two controls support the identification. Flat lamellae, and lamellae bent by a phase of 1.2 sin(2πy/L), where L is the cell length along the layers, showed no winding at window widths from 0.6 to 1.4. Counting connected domains, which needs no smoothing, gave four of each kind instead of five: layers have been joined.

**What one string iteration does**

A string is a chain of fields from the pair to the lamellae. Each interior image takes a downhill step,

ψᵢ ← ψᵢ − M g(ψᵢ),

with M(k) = 1/(c + k² + 1/k²) and c = 2 + ε. After every fourth step, and after the last, a spline through the images restores equal spacing along the curve. The spacing rule undoes motion along the curve, so a converged string has Mg parallel to its tangent.

The positive factor M changes the path but not the barrier. Mg = 0 requires g = 0, so the stationary points are the same. MH has the same eigenvalues as M^½HM^½, which has as many negative ones as H.

The step is also stable. Where ψ² ≤ 2 + ε, the Hessian is bounded by

H ≤ k² + 1/k² − (2 + ε) + 3(2 + ε) = k² + 1/k² + 2c.

This is less than 2/M = 2c + 2(k² + 1/k²), so no eigenvalue of MH reaches 2, the value at which a downhill step would overshoot and grow.

Stability does not mean speed. Since 1/M ≥ c + 2 = 8, the soft eigenvalue 0.0025 of the pair implies a distortion whose error shrinks by a fraction of at most 0.0025/8 ≈ 3 × 10⁻⁴ per step. It needs over 3000 steps to fall by a factor e. A string run for a few hundred steps may look settled while such a distortion remains. This is one reason to refine the saddle separately instead of iterating the whole string longer.

**What the images can and cannot tell**

Two numbers can be read from a string: the energy of the highest image and the maximum along the spline. They have different standing.

Under downhill flow, the fields that run to the pair and those that run to the lamellae are separated by a dividing surface. On the part belonging to the saddle, every point flows down to the saddle, or to a shifted copy of it, so its energy is at least F(saddle). A continuous curve joining the two states must cross the dividing surface. If it crosses on this part,

max F along the curve ≥ F(saddle).

The spline maximum is therefore an upper bound for this pass. A curve that crosses elsewhere may find a different and lower pass, so the inequality does not prove that this pass is the lowest.

The highest image obeys no such bound. Suppose first that all images lie on the true path, with spacing d defined by d² = ∫(ψᵢ₊₁ − ψᵢ)² dA. Some image lies within d/2 of the saddle. To second order, the energy there has dropped by half the curvature times the squared distance. No direction curves downward more strongly than the lowest eigenvalue λ₁, so

F(saddle) − F(top image) ≤ ½|λ₁|(d/2)² = |λ₁|d²/8.

For an allowed error δ this suggests

d ≤ √(8δ/|λ₁|).

If the images lie off the true path, stiff distortions raise their energies, and the top image may land above the saddle. The two errors can partly cancel, so a good value from the top image is not by itself a sign of a good string.

**Refining the saddle**

The highest point of the spline is a starting guess. Let v be the normalized lowest mode of H there, and reverse the force along it:

g′ = g − 2v(v·g).

If v is an eigenvector with eigenvalue λ₁ < 0, the linearized force has −λ₁ > 0 along v and the old positive eigenvalues elsewhere. Descent with g′ climbs along v and relaxes all other directions. Newton steps, Hδψ = −g, finish the work. They need a linear solver that accepts both signs of eigenvalue. The two zero modes do no harm: moving the pattern does not change F, so g has no component along them.

The refined saddle has an rms gradient of 5 × 10⁻¹⁰. With translations set aside, its two lowest eigenvalues are −1.228 and +0.0015. The curvature found separately from energies on either side is also −1.228. Small pushes along ±v, followed by descent, lead to the energy of the original pair on one side and of perfect lamellae on the other, each within about 10⁻⁸ reduced units. A small gradient shows that a point is stationary, the eigenvalues show that it is a simple saddle, and the two descents show which states it joins.

**Reading the convergence with image number**

The saddle lies 1.928 reduced units above the pair, or 0.2030 eV with the energy unit derived below. The first string had 10 images, ran for 350 steps and knew nothing of the saddle. Its spline maximum was 0.276 eV, which is 36% too high. Coarse spacing and incomplete relaxation can both contribute to that error, and this string alone cannot separate them.

To study spacing more closely, the first string was shifted to pass through the refined saddle, resampled and released for 250 free steps. The step count was the same in each case:

12 images: top image 0.134 eV, curve 0.251 eV
24 images: top image 0.209 eV, curve 0.215 eV
48 images: top image 0.200 eV, curve 0.203 eV

The curve errors relative to the saddle are 24%, 5.8% and 0.02%. The top-image errors are −34%, +2.9% and −1.3%. With 24 images the top image looks better than the curve, yet it lies above the saddle, so it must be off the true path.

The very small last error needs caution. These strings began at the right pass, so they test whether the discretization drives a string away from a known saddle. They do not show that 48 images would find it to 0.02% from a poor guess. Nor do three values with such unequal ratios support a power law for extrapolation.

The spacing formula gives a rough image count. For an error of 5%, δ = 0.05 × 1.928 = 0.096, so d ≤ √(8 × 0.096/1.228) ≈ 0.79. The top image of the 12-image string is 0.0694 eV, or 0.66 reduced units, below the saddle. If it lies on the path and the quadratic form holds, its spacing is at least 2√(2 × 0.66/1.228) ≈ 2.1, and the path is at least about 11 × 2.1 ≈ 23 long. The count is then at least 23/0.79 + 1 ≈ 30. This is only a lower bound, because the top image need not sit a full d/2 from the saddle. Measured along the two descents from the saddle, the path is about 35 long, so the formula asks for about 35/0.79 + 1 ≈ 45 images. Of the three strings, only the one with 48 images meets it. In practice d should be measured directly from the string.

**From reduced units to eV**

Let δφ be the local composition measured from one half, n the number of chains per volume and h the film thickness. With x = k²Rg², where Rg is the radius of gyration, the random-phase energy density is ½ n kT [R(x) − 2χN] δφ² for each wave. For ideal chains,

R = G/(b² − c₁²), with G = 2(x + e⁻ˣ − 1)/x².

Here b is the correlation within one block and c₁ that between the two blocks, so G = 2b + 2c₁.

For large x, G ≈ 2/x, b ≈ 1/x and c₁ is negligible, so R ≈ 2x. For small x, expanding the exponentials gives b ≈ ¼ − x/24 and c₁ ≈ ¼ − x/8. Then b² − c₁² = (b − c₁)(b + c₁) ≈ (x/12)(½) = x/24, and R ≈ 24/x.

The Ohta-Kawasaki form joins these limits as 2x + 24/x plus a constant. The minimum is at x = √12, which fixes k₀²Rg² = √12. Substituting x = √12 k², with k in units of k₀, makes both coefficients √48. The constant is chosen so that the instability falls at the full random-phase value χN = 10.495:

R − 2χN ≈ √48 [k² + 1/k² − 2 − ε]

ε = 2(χN − 10.495)/√48.

Thus ε = 4 means χN = 24.35. The local part of F, −½(2 + ε)ψ² + ¼ψ⁴, has minima at ψ² = 2 + ε. Identifying these with pure domains, δφ² = ¼, gives δφ² = ψ²/[4(2 + ε)]. One reduced energy unit is therefore

U = n kT h √48 / [4(2 + ε)k₀²].

The example takes rough values for the polystyrene and poly(methyl methacrylate) diblock: period 34 nm, film thickness 30 nm, molar mass 66 kg/mol, density 1.1 g/cm³ and temperature 520 K. Then n = 0.01004 nm⁻³, kT = 0.0448 eV and k₀ = 2π/(34 × 0.961) = 0.192 nm⁻¹, so U = 0.105 eV. The barrier is 1.928 × 0.1053 = 0.203 eV, or 4.5 kT. The pair lies 3.33 eV above the lamellae, so the reverse barrier is 3.53 eV. The strong asymmetry means that nearly the whole energy range of the string is spent on the descent after the pass.

**How far the model itself can be trusted**

The numerical settings first. A 150 × 120 grid lowers the barrier by 0.0014 eV, and a cell of six layers instead of five lowers it by 0.007 eV, or 3%. Lengthening the cell along the layers from four periods to six raises it by about 0.005 eV. Enlarging both lengths together, to seven layers and six periods, lowers the barrier by 0.010 eV, or 5%, and raises the energy of the pair above the lamellae by 0.015 eV. For an isolated pair the barrier is therefore uncertain by at least 0.01 eV. With 48 images, the curve error of the seeded string is far below the cell error.

The physical approximations matter more. Using the full R(x), with x rescaled so that its minimum stays at k = 1, in place of its two-limit form raises the barrier by 0.027 eV to first order, with the quartic term unchanged.

Thermal fluctuations delay ordering. The Fredrickson-Helfand estimate of the shift is 41N̄^(−1/3), with N̄ = (nRₑ³)² and Rₑ = √6 Rg. The period of the model implies Rg = 9.68 nm, which gives a shift of 1.57 in χN, so ε is effectively lower by 2 × 1.57/√48 = 0.45. At a stationary point the change of ψ itself does no first-order work, which leaves

dF/dε = −½ ∫ψ² dA.

The difference between saddle and pair is 1.67 reduced units per unit of ε. Recomputing both states at ε = 4.02, in the same cell, gave 1.68. Since U also varies as 1/(2 + ε), the change in eV is

−0.453 × (1.672 − 1.928/6) × 0.1053 = −0.064 eV.

This is about a third of the barrier, so the linear estimate gives a size and not a corrected value. It is probably too small, because the model understates the stretching of the chains and so overstates Rg. An unperturbed chain of this mass has Rg near 7 nm, which would double the shift and bring the estimated change to more than half the barrier.

A real film can also vary through its thickness. For neutral surfaces, multiply the unstable mode v by cos(pz), with smallest p = π/(hk₀). Its curvature becomes

λ₁ + Σ |vₖ|² [p² + 1/(k² + p²) − 1/k²],

where the weights |vₖ|² sum to one. As a function of p² this is convex and starts negative, so it crosses zero once, at a thickness of 11.9 nm. In any thicker film the uniform saddle has at least one more unstable direction. The 30 nm film is well beyond this limit. There the modulation cos(2pz) is unstable too, since its half wave of 15 nm also exceeds 11.9 nm. The uniform path is still allowed, so 0.203 eV is an upper bound on the lowest barrier of the model in this cell. The pair itself stays metastable in the 30 nm film: its lowest eigenvalue is positive for the modulations cos(pz), cos(2pz) and cos(3pz), and finer ones cost more because K rises with wavenumber beyond k = 1. The extra unstable directions show that a path varying through the film can pass lower. How much lower, and what form that path takes, was not computed.

Patterned substrates add guiding forces, and real surfaces may prefer one block; both are absent here. The value of 4.5 kT should therefore not be used as a measured healing barrier, nor turned into a rate without a prefactor.

**Choosing the settings for another path**

Start with a modest string, and use it to find the pass and any intermediate minimum. If a descent from the saddle ends in a state other than the two intended ones, split the path there and treat each part separately. Take the barrier from a refined saddle and not from the top image.

When only the string is available, report the spline maximum together with the top image. Add images until d satisfies the spacing formula, with |λ₁| estimated from the curvature at the top, and the spline maximum has stopped falling. Stop adding them once the string error is well below the change caused by a larger cell. In this example, the next effort belongs to variation through the film. The numerical output follows.

Computed values

```
trial depth 4.0, initial gap 0.5 periods: heals
trial depth 4.0, initial gap 1.0 periods: survives
segregation depth (reduced): 4.00; chi N: 24.35
spinodal chi N: 10.495
natural wavenumber / k0: 0.96089
lamellar harmonics 1,3,5: 2.4366 -0.3304 0.0485
period: 34.0 nm; film: 30.0 nm
molar mass: 66 kg/mol; density: 1.10 g/cm3
temperature: 520 K; kT: 0.04481 eV
chain density: 0.01004 /nm3; Rg: 9.68 nm
cell: 170.0 x 136.0 nm; grid 105 x 84
energy unit: 0.10530 eV
string restarts at another minimum: 0
connected domains in pair state: 4 and 4; in lamellae: 5 and 5
window width / layer wavenumber: 0.8; merges cores closer than about 19.1 nm
dislocations of each sign: 1
pair separation across layers: 14.6 nm
pair separation along layers: 9.7 nm
pair energy above lamellae: 31.6322 reduced, 3.3310 eV
barrier: 1.92807 reduced, 0.20304 eV, 4.53 kT
reverse barrier: 3.5341 eV
first unseeded string, 10 images: 0.27589 eV
12 images: top image 0.13368 eV, curve 0.25116 eV
24 images: top image 0.20886 eV, curve 0.21489 eV
48 images: top image 0.20035 eV, curve 0.20307 eV
curve error with most images: 0.02 percent
saddle rms gradient (reduced): 4.9e-10
saddle eigenvalues (reduced): -1.22827, 0.00152
curvature from energies (reduced): -1.22815
lowest pair eigenvalue (reduced): 0.00246
downhill end errors (reduced): 1.0e-08, 1.0e-08
translation energy error (reduced): 1.4e-12
finer-mesh barrier shift: -0.00136 eV
six-period-cell barrier shift: -0.00690 eV
d barrier/d depth (reduced): formula 1.6721, recomputed 1.6789
full chain-kernel shift, first order: 0.0274 eV
fluctuation shift of chi N, rough: 1.57
barrier change from that shift: -0.0644 eV
film thickness for 3D instability: 11.9 nm
```
